\section*{Chromium, copper and the counting of exchange pairs}

\section*{Question}

From scandium to copper, a neutral atom can hold its valence electrons as $3d^{N-2}4s^2$ or as $3d^{N-1}4s$, where $N$ counts the $3d$ and $4s$ electrons together. Most of these atoms have the first arrangement as their ground configuration. Chromium ($N=6$) has $d^5s$ and copper ($N=11$) has $d^{10}s$. Does this require a special stability of half-filled and filled shells, or does it follow from energies that change by the same rule all along the row?

\section*{The mechanism: what a parallel pair saves}

Let $n=N-2=Z-20$ be the number of $d$ electrons in the $s^2$ configuration, and define
\begin{equation}
\Delta E(n)=E(d^{n+1}s)-E(d^ns^2),
\end{equation}
each configuration being taken in its lowest Hund term. A negative $\Delta E$ favours $d^{n+1}s$. The algebra is in atomic units. The atom is nonrelativistic, each configuration stands alone, and all orbitals of a shell share one radial function.

Two electrons in orbitals $m,m'$ of the $d$ shell repel with the direct energy $J_{mm'}$ if their spins are opposite. If their spins are parallel, antisymmetry reduces this to $J_{mm'}-K_{mm'}$, with $K_{mm'}$ the exchange integral. Both are combinations of the Slater integrals $F^0,F^2,F^4$, the radial repulsion integrals of multipole order 0, 2 and 4.

The average energies follow from sums over a full set of five orbitals. The density of that set is spherical, so only the monopole survives in the direct sum:
\begin{equation}
\sum_{m'}J_{mm'}=5F^0 .
\end{equation}
An opposite-spin pair therefore costs $F^0$ on average. For exchange, the addition theorem gives $\sum_mY_{2m}^*(1)Y_{2m}(2)=(5/4\pi)P_2(x)$, where $x$ is the cosine of the angle between the two directions. The sum over $m'$ cannot depend on $m$, by rotational symmetry, so it is one fifth of the double sum:
\begin{equation}
\sum_{m'}K_{mm'}=5\sum_kF^k\,\frac12\int_{-1}^{1}P_2^2P_k\,dx .
\end{equation}
Since $P_2^2=\frac15+\frac27P_2+\frac{18}{35}P_4$ and $\frac12\int P_k^2dx=1/(2k+1)$, the half-integrals are $\frac15,\frac2{35},\frac2{35}$ for $k=0,2,4$. Hence
\begin{equation}
\sum_{m'}K_{mm'}=F^0+\tfrac27(F^2+F^4).
\end{equation}
The term $m'=m$ drops out of $J-K$, because $J_{mm}=K_{mm}$. Four partners remain, and the average parallel pair costs
\begin{equation}
\frac{5F^0-F^0-\frac27(F^2+F^4)}4=F^0-K,\qquad K=\frac{F^2+F^4}{14}. \label{K}
\end{equation}
Thus $K$ is what a parallel pair saves relative to an average opposite pair. It includes the fact that parallel electrons never share an orbital.

An $s$ electron also has exchange with each $d$ electron of its own spin. The angular integral is $\int Y_{00}^*C_{2m}^*Y_{2m}\,d\Omega=1/\sqrt5$, where $C_{2m}=\sqrt{4\pi/5}\,Y_{2m}$. Its square multiplies the radial exchange integral $G^2$, so the saving is
\begin{equation}
K_s=G^2/5
\end{equation}
for every $m$.

\section*{What pair counting misses}

Averages suffice when the term has no preferred choice of orbitals. They do not suffice for $d^2$, whose triplets are $^3F$ and $^3P$. The $^3F$ state of largest $M_L$ is the single determinant with $m=2$ and $m=1$, both spins up. With $x=\cos\theta$, the polar densities of these orbitals, normalized on $[-1,1]$, are
\begin{equation}
\rho_2=\tfrac{15}{16}(1-x^2)^2,\qquad \rho_1=\tfrac{15}4x^2(1-x^2).
\end{equation}
They give $\langle x^2\rangle=\frac17,\frac37$ and $\langle x^4\rangle=\frac1{21},\frac5{21}$. Therefore $\langle P_2\rangle=-\frac27,\frac17$ and $\langle P_4\rangle=\frac1{21},-\frac4{21}$. Multiplying the two averages of each order,
\begin{equation}
J_{21}=F^0-\tfrac2{49}F^2-\tfrac4{441}F^4 .
\end{equation}
For exchange the product of the orbitals has magnitude $\frac{15}8|x|(1-x^2)^{3/2}$. It meets the harmonics $\sqrt{3/2}\,x\sqrt{1-x^2}$ for $k=2$ and $\frac{\sqrt5}4\sqrt{1-x^2}\,(7x^3-3x)$ for $k=4$. Up to sign, the overlaps are
\begin{align}
\tfrac{15}8\sqrt{\tfrac32}\int_{-1}^1x^2(1-x^2)^2dx&=\tfrac27\sqrt{\tfrac32},\\
\tfrac{15\sqrt5}{32}\int_{-1}^1(1-x^2)^2(7x^4-3x^2)dx&=-\tfrac{\sqrt5}{21}.
\end{align}
Their squares give $K_{21}=\frac6{49}F^2+\frac5{441}F^4$. Then
\begin{align}
E(^3F)&=F^0-\tfrac8{49}F^2-\tfrac9{441}F^4,\\
E(^3F)-(F^0-K)&=\left(\tfrac1{14}-\tfrac8{49}\right)F^2+\left(\tfrac1{14}-\tfrac9{441}\right)F^4\nonumber\\
&=-\tfrac92B,\qquad B=\tfrac{F^2}{49}-\tfrac{5F^4}{441}. \label{B}
\end{align}
The seven $F$ states and three $P$ states must average to $F^0-K$, so $^3P$ lies at $+\frac{21}2B$ from the average. For $B>0$ the $F$ term is lower.

The same shift holds for $d^3$. Let $\delta_{mm'}$ be the deviation of a parallel pair from $F^0-K$, with $\delta_{mm}=0$. Its sum over $m'$ vanishes by the derivation of (\ref{K}). If $O$ is the set of occupied orbitals and $\bar O$ the set of empty ones,
\begin{equation}
\sum_{O,O}\delta=-\sum_{O,\bar O}\delta=\sum_{\bar O,\bar O}\delta .
\end{equation}
The $^4F$ determinant $m=2,1,0$ leaves $-1,-2$ empty. That pair has the same deviation as $1,2$, so the shift is again $-\frac92B$. One electron, or one hole, has no pair and no shift. Beyond $d^5$ the full set of up spins is spherical and adds $F^0$ for each opposite pair, so the pattern repeats for the down spins. Let $f(m)=1$ for $m=2,3,7,8$ and $f(m)=0$ otherwise.

\section*{The formula}

With $m_\uparrow=\min(m,5)$ and $m_\downarrow=m-m_\uparrow$, the number of parallel $d$ pairs is
\begin{equation}
P(m)=\tfrac12m_\uparrow(m_\uparrow-1)+\tfrac12m_\downarrow(m_\downarrow-1),
\end{equation}
and the repulsion within the shell, in its Hund term, is
\begin{equation}
E_{dd}(m)=\tfrac12m(m-1)F^0_{dd}-KP(m)-\tfrac92Bf(m).
\end{equation}
A single $s$ electron aligns with the majority spin and saves $K_s\min(m,5)$. A filled $s$ shell has one electron of each spin and saves $K_sm$. Diagonalization over determinants, with integrals computed for chromium, confirms these term energies for $d^m$ and $d^ms$ from $m=1$ to 10.

First keep the orbitals fixed. Let $h_d$ and $h_s$ be the energies of one $d$ or $s$ electron in the field of the nucleus and argon core. In going from $d^ns^2$ to $d^{n+1}s$,
\begin{itemize}
\item the one-electron energy changes by $h_d-h_s$;
\item the number of $dd$ pairs changes by $\frac12(n+1)n-\frac12n(n-1)=n$;
\item the number of $sd$ pairs changes by $(n+1)-2n=1-n$;
\item the one $ss$ pair is lost.
\end{itemize}
The part without counted terms is therefore
\begin{align}
L(n)&=h_d-h_s+nF^0_{dd}+(1-n)F^0_{sd}-F^0_{ss}\nonumber\\
&=h_d-h_s+F^0_{sd}-F^0_{ss}+n(F^0_{dd}-F^0_{sd}). \label{L}
\end{align}
As $Z$ grows, the nucleus lowers the compact $d$ orbital faster than the $s$ orbital, while each further $d$ electron adds repulsion. These two large changes nearly cancel. A straight line for what remains is an approximation, and it has to be tested. With it,
\begin{equation}
\Delta E(n)=a+bn-Kq(n)-K_sr(n)-\tfrac92Bt(n), \label{model}
\end{equation}
where the counts are
\begin{align}
q(n)&=P(n+1)-P(n)=\begin{cases}n,&n\le4,\\ n-5,&5\le n\le9,\end{cases}\\
r(n)&=\min(n+1,5)-n,\qquad t(n)=f(n+1)-f(n).
\end{align}

The sawtooth is in $q$. The electron entering the $d$ shell meets $0,1,2,3,4$ others of its own spin until that spin is full. At chromium it is the fifth of its spin and gains four pairs. At manganese it is the sixth $d$ electron and must enter with reversed spin, so it gains none. At copper it again completes a set of five and gains four. The totals $P(4)=6$, $P(5)=10$, $P(6)=10$ show what $d^5$ does: it continues the rule $m(m-1)/2$ of the smaller shells, and the rule then starts again from zero. The formula contains no further energy for $d^5$ or $d^{10}$.

With $a$ and $b$ held fixed, setting $K$, $K_s$ and $B$ to zero in (\ref{model}) leaves only the line, without a sawtooth. If $K$ alone were made very large, every atom with $q>0$ would prefer $d^{n+1}s$ to $d^ns^2$, while manganese, with $q=0$, would keep $d^5s^2$ below $d^6s$. This compares only these two configurations. In that limit $d^{n+2}$, which has still more parallel pairs from scandium to nickel except at chromium, would lie lower than both; for manganese $P(7)=11$.

\section*{The numbers}

Spin-restricted Hartree--Fock calculations, with the orbitals of each configuration optimized separately, give these values of $\Delta E$ in eV:
\begin{center}
\begin{tabular}{ccccccccc}
Sc&Ti&V&Cr&Mn&Fe&Co&Ni&Cu\\
1.00&0.54&0.12&$-1.27$&3.33&1.80&1.53&1.28&$-0.37$
\end{tabular}
\end{center}
Chromium and copper are the two negative entries. This level omits electron correlation, relativity and configuration mixing, so the values are not measured energies. The size of these omissions is not computed here, and it need not be small: in nickel the two configurations are observed to be nearly degenerate, against 1.28 eV in the table. The table tests the counting formula within this level of theory, not the accuracy of that level.

The integrals $K$, $K_s$ and $B$ are computed from the orbitals and averaged over the two configurations of each atom. Adding the counted terms back to $\Delta E$ leaves a baseline, and a line is fitted to it. Only $a$ and $b$ are adjusted, with the result $a=1.965$ and $b=0.263$ eV.

For chromium, $q=4$, $r=1$, $t=0$, $K=1.036$ eV and $K_s=0.203$ eV. The line gives $1.965+4(0.263)=3.017$ eV, so
\begin{equation}
\Delta E_{\rm Cr}\simeq3.017-4(1.036)-0.203=-1.33\ {\rm eV}.
\end{equation}
For manganese all three counts vanish, and the model gives the line itself, 3.28 eV. The rise of 4.61 eV between these atoms consists of 4.14 eV of lost $d$--$d$ exchange gain, 0.20 eV of lost $s$--$d$ gain and 0.26 eV from the line.

For copper, $q=4$ but $r=-4$, because $d^9s^2$ has nine parallel $sd$ pairs and $d^{10}s$ has five. With $K=1.406$ and $K_s=0.179$ eV,
\begin{equation}
\Delta E_{\rm Cu}\simeq4.332-4(1.406)+4(0.179)=-0.58\ {\rm eV}.
\end{equation}
The Hartree--Fock value is $-0.37$ eV, so the model misses by 0.20 eV, its largest error. Over the nine atoms the root-mean-square error is 0.11 eV, small beside the 4.6 eV jump but comparable with $\Delta E$ of vanadium.

The size of $K$ decides which atoms cross zero. With the other terms held fixed, (\ref{model}) becomes negative at chromium when $K$ exceeds $(3.017-0.203)/4=0.70$ eV, and at copper when it exceeds $(4.332+0.716)/4=1.26$ eV. Both atoms pass. Vanadium would need about 1.01 eV and has 0.94 eV.

The growth of $K$ along the row follows the contraction of the $d$ shell. If a radial function only changes its length scale, every $F^k$ varies as the inverse of that length. From scandium to copper the mean $3d$ radius falls from 0.99 to 0.51 angstrom, a factor of 1.96, while $K$ rises from 0.71 to 1.41 eV, a factor of 1.99.

\section*{Is there still a shell bonus?}

Suppose that $d^5$ and $d^{10}$ were each lowered by an extra energy $h$. Then $\Delta E$ would contain $-h$ at chromium and copper, where such a shell is formed, and $+h$ at manganese, where $d^5$ is lost. Fitting this pattern together with the line to the baseline gives $h=-0.08$ eV. This is smaller than the model error and has the wrong sign for a stabilization. With a separate constant for each shell, the fit gives 0.00 eV for $d^5$ and $-0.33$ eV for $d^{10}$, so neither shell shows an added stabilization. The Hartree--Fock energy contains the counted terms by construction, so the fit shows that orbital relaxation adds no bonus larger than the model error; it cannot detect one that comes from electron correlation.

A line plus bonus without any counted terms needs $h=2.18$ eV and leaves an error of 0.35 eV, three times that of (\ref{model}), although it has one more fitted constant. It puts the whole effect at the shell closures and cannot describe the gradual fall between them.

The raw numbers do seem to single out chromium: $\Delta E$ falls by 0.42 eV from titanium to vanadium, then by 1.39 eV to chromium. The orbital term accounts for the difference. In vanadium, $d^3$ is an $F$ term and $d^4$ is not, so $t=-1$ and $\Delta E$ is raised by $\frac92(0.109)=0.49$ eV. Without this shift vanadium would stand at $-0.37$ eV, and the two steps would be 0.91 and 0.90 eV. Here $Kq$ grows by 1.15 and then 1.32 eV, while the baseline rises by 0.22 and then 0.41 eV and offsets the difference. The other steps are similar: with the orbital term subtracted in the same way, all seven steps from scandium to chromium and from manganese to copper lie between 0.84 and 0.95 eV. What the comparison shows is that the last step exceeds the one before it because $d^3$ is lowered in vanadium, not because $d^5$ receives an added lowering.

\section*{Which way does the linear trend run?}

The fitted slope is positive: what is left of $\Delta E$ after the counted terms are subtracted rises from 2.35 eV at scandium to 4.54 eV at copper. This baseline is not the result for an atom without exchange. The $d$ shell is more extended in $d^{n+1}s$ than in $d^ns^2$, so its $K$ is smaller. Let $K_1$ and $K_2$ be the values in these two configurations, and $K$ their mean. The $d$--$d$ exchange then contributes
\begin{equation}
-K_1P(n+1)+K_2P(n)=-Kq(n)+\tfrac12(K_2-K_1)\,[P(n+1)+P(n)] .
\end{equation}
Only the first term on the right is counted in (\ref{model}). The second is positive and stays in the baseline, where the growing number of pairs raises it along the row: the term is 0.09 eV at scandium and 2.16 eV at copper, nearly all of the 2.18 eV rise of the baseline. If $K$ and $B$ are instead set to zero while the orbitals are optimized, and the $K_s$ term is subtracted afterwards, Hartree--Fock gives between 1.8 and 2.2 eV for all nine atoms, with no steady trend. Neither exception would then occur.

The frozen-orbital parts show the cancellation. For chromium, (\ref{L}) reads
\begin{equation}
L=-42.83+4(11.67)+1.98=5.83\ {\rm eV}.
\end{equation}
The first term is $h_d-h_s$, the second the added repulsion and the third $F^0_{sd}-F^0_{ss}$. At copper the first two have grown to $-145.4$ and $+152.0$ eV, yet $L$ is only 9.06 eV. These values use the orbitals of $d^ns^2$. Optimizing the orbitals of $d^{n+1}s$ can only lower its energy, so the relaxed $\Delta E$ lies below the frozen one. For manganese, where all counts vanish, this is the whole drop from $L=6.83$ eV to the baseline 3.33 eV. For the other atoms the baseline also differs from $L$ by using integrals averaged over both configurations; it is found below $L$ in every case, at 3.08 eV for chromium.

The sign of the slope depends on the reference from which exchange is counted. Take instead the average over all states of a configuration. Of the 45 pairs of $d$ spin-orbitals, 20 are parallel, so a $d$ pair saves $\frac49K$ on average. A single $s$ electron is parallel to half of the $d$ electrons. The change in average $sd$ pairs is then $\frac12(n+1)-n=\frac12(1-n)$, and the orbital term averages to zero. With $\bar L$ the relaxed baseline,
\begin{equation}
\Delta E_{\rm av}\simeq\bar L-\tfrac49nK-\tfrac12(1-n)K_s .
\end{equation}
The same integrals give about 2.0 eV for scandium, 1.5 for chromium, 1.2 for manganese and $-0.4$ for copper. This is an estimate, because the baseline and the integrals come from orbitals optimized for the Hund terms. With the orbitals optimized for the averages themselves, Hartree--Fock gives 2.0, 0.9, 0.6 and $-0.4$ eV. Either way the trend runs downward, with no tooth between chromium and manganese.

This separates the two exceptions. In chromium the average still favours $d^4s^2$, and the high-spin alignment of $d^5s$ reverses the order. In copper $d^{10}s$ and $d^9s^2$ have one term each, so the average is the term energy itself, and the falling average trend has already crossed zero. It is slightly negative at nickel too, about $-0.1$ eV, but there the $^3F$ term lies about 1.4 eV below the average of $d^8s^2$ and the Hund term of $d^9s$ only about 0.1 eV below its own, which keeps $d^8s^2$ lowest at this level. Counted from the fitted baseline, both belong to one formula: a nearly straight line, minus a number of parallel pairs that climbs to four, drops to zero and climbs to four again. The numerical output lists the counts, integrals, baseline and model values for all nine atoms; the estimate of $\Delta E_{\rm av}$ follows from them by the formula above.

\section*{Numbers as computed}
\begin{verbatim}
Relaxed HF; K, Ks, B, r3d: mean of both configurations
atom n  dE/eV   K/eV  Ks/eV  B/eV   r3d/angstrom
Sc   1   1.004  0.707  0.271 0.0824   0.991
Ti   2   0.539  0.838  0.235 0.0972   0.843
V    3   0.123  0.941  0.217 0.1090   0.753
Cr   4  -1.268  1.036  0.203 0.1200   0.685
Mn   5   3.327  1.117  0.195 0.1293   0.636
Fe   6   1.796  1.186  0.192 0.1374   0.598
Co   7   1.527  1.259  0.188 0.1459   0.564
Ni   8   1.275  1.332  0.184 0.1544   0.533
Cu   9  -0.373  1.406  0.179 0.1629   0.505
Counts, baseline without counted terms, and model (eV)
atom  q  r  t  baseline  a+bn   model
Sc    1  1  1    2.353   2.228   0.879
Ti    2  1  0    2.449   2.491   0.581
V     3  1 -1    2.672   2.754   0.206
Cr    4  1  0    3.081   3.017  -1.332
Mn    0  0  0    3.327   3.280   3.280
Fe    1 -1  1    3.409   3.543   1.931
Co    2 -2  0    3.670   3.806   1.663
Ni    3 -3 -1    4.025   4.069   1.319
Cu    4 -4  0    4.535   4.332  -0.576
Frozen d^n s^2 orbitals (eV)
atom  hd-hs  Fdd-Fsd  Fsd-Fss  L(n)
Sc   -5.078    7.324    1.560    3.806
Ti  -15.362    9.042    1.731    4.454
V   -27.999   10.415    1.863    5.108
Cr  -42.833   11.672    1.981    5.835
Mn  -60.058   12.959    2.092    6.830
Fe  -78.127   13.835    2.193    7.076
Co  -98.514   14.836    2.295    7.633
Ni -120.945   15.856    2.394    8.298
Cu -145.413   16.887    2.491    9.057
fitted a = 1.965 eV
fitted b = 0.263 eV per unit of Z
rms error, line + counted terms = 0.111 eV
extra shell bonus h wanted by baseline = -0.080 eV
rival line + bonus only: h = 2.183 eV
rms error of rival = 0.353 eV
Cr d5 s: mean 4s radius = 1.945 angstrom
Cr d5 s: mean 3d radius = 0.724 angstrom
largest term-formula error = 5.8e-13 eV
largest functional error = 1.2e-11 eV
largest virial-ratio error = 3.1e-06
Cu d9 s2 virial error, this basis = 3.0e-06
same without tightest functions = 3.6e-05
\end{verbatim}
